\section*{When lattice entropy melts a charge-density wave}

\textbf{Lecturer:} Give each unit cell $l$ one classical displacement $u_l$, and take the potential energy
\begin{equation}
U=\sum_l V(u_l)-\frac12\sum_{l\neq m}J_{lm}u_lu_m,\qquad V(u)=-\frac{a_{\rm loc}}{2}u^2+\frac b4u^4,\quad b>0 .
\end{equation}
The cells form a Bravais lattice, and $J_{lm}=J_{ml}$ depends on the separation of the cells. Its transform $J(q)=\sum_m J_{lm}e^{-iq\cdot(R_l-R_m)}$ is largest at the ordering vector $Q$. I take $2Q$ to be a reciprocal-lattice vector, so that a wave at $Q$ is a pattern of alternating signs $\pm u$. The coefficients $a_{\rm loc}$, $b$ and $J$ are total values, with the electrons' contribution inside, and they do not depend on temperature.

\subsection*{Problem 1. The static wave}
\emph{Find the displacement $u_0$ of the ordered state without thermal motion, and the stiffness of its modes.}

\textbf{Solution.}

\textbf{Student:} The well of one cell has its minimum at $u^2=a_{\rm loc}/b$. Is that not $u_0^2$?

\textbf{Lecturer:} The neighbours pull as well. In the pattern $\pm u$ the coupling contributes $-J(Q)u^2/2$ per cell, so the energy per cell is
\begin{equation}
E(u)=-\frac a2u^2+\frac b4u^4,\qquad a=a_{\rm loc}+J(Q).
\end{equation}
This $a$ is the instability measured at $Q$. For $a>0$ the minimum lies at
\begin{equation}
u_0^2=\frac ab .
\end{equation}

\textbf{Student:} So a wave can form even if $a_{\rm loc}$ is negative and a single cell has no double well?

\textbf{Lecturer:} Yes, provided that $J(Q)>-a_{\rm loc}$. For small vibrations about the wave, $V''(\pm u_0)=-a_{\rm loc}+3bu_0^2$ is the same in every cell. The mode $q$ therefore has the stiffness
\begin{equation}
K_{\rm ord}(q)=-a_{\rm loc}+3a-J(q)=2a+J(Q)-J(q).
\end{equation}

\subsection*{Problem 2. Where the disordered phase goes soft}
\emph{Treat the disordered phase with classical self-consistent phonons and find the temperature $T_c$ at which its mode at $Q$ loses its stiffness.}

\textbf{Solution.}

\textbf{Student:} Above $T_c$ the mean displacement is zero. What is there to be self-consistent about?

\textbf{Lecturer:} The mean square. Choose a Gaussian trial distribution with mode variances $\sigma_q=\langle|u_q|^2\rangle$, where $u_q=N^{-1/2}\sum_l u_le^{-iq\cdot R_l}$. Then $\sigma=\langle u_l^2\rangle=N^{-1}\sum_q\sigma_q$, and a Gaussian has $\langle u^4\rangle=3\sigma^2$. The Gibbs--Bogoliubov inequality bounds the free energy per cell from above by
\begin{equation}
F=\frac1N\sum_q\left[-\frac{kT}{2}\ln\sigma_q-\frac{a_{\rm loc}+J(q)}{2}\sigma_q\right]+\frac{3b}{4}\sigma^2+\hbox{terms without }\sigma_q .
\end{equation}
The logarithm is the entropy of the Gaussian. Setting the derivative with respect to each $\sigma_q$ to zero gives
\begin{equation}
\frac{kT}{\sigma_q}=K(q)=3b\sigma-a_{\rm loc}-J(q)=r+J(Q)-J(q),\qquad r=3b\sigma-a .
\end{equation}

\textbf{Student:} That still has $\sigma$ on both sides.

\textbf{Lecturer:} Insert $\sigma_q=kT/K(q)$ into $\sigma$:
\begin{equation}
r+a=3b\,kT\,\frac1N\sum_q\frac{1}{r+J(Q)-J(q)} .
\end{equation}
The left side rises with $r$ and the right side falls. A solution with $r>0$ therefore exists if the right side exceeds $a$ as $r\to0$, which means $T>T_c$ with
\begin{equation}
kT_c=\frac{a}{3b}\,\frac1G=\frac{u_0^2}{3G},\qquad G=\frac1N\sum_q\frac{1}{J(Q)-J(q)} .
\end{equation}
Here $G$ is the infinite-lattice limit, which I require to be finite.

\textbf{Student:} Is this the point where the ordered phase wins on free energy?

\textbf{Lecturer:} We have not compared the two free energies. In this treatment $T_c$ means the temperature at which the disordered solution goes soft.

\subsection*{Problem 3. A broad soft region}
\emph{Let the modes in a fraction $f$ of the zone soften around $Q$, with}
\begin{equation}
J(Q)-J(q)=\left\{\begin{array}{ll}D\,s^2,& s<1,\\ D,& \hbox{elsewhere,}\end{array}\right.
\end{equation}
\emph{where $s$ is the distance from $Q$, scaled to reach 1 on the surface of an ellipsoid that fits in a zone centred on $Q$. Find $T_c$ and the bare coherence length.}

\textbf{Solution.}

\textbf{Student:} Does $1/s^2$ not blow up in the sum?

\textbf{Lecturer:} In three dimensions the volume weight $3s^2\,ds$ removes the singularity:
\begin{equation}
G=\frac1D\left[(1-f)+f\int_0^1\frac{3s^2}{s^2}\,ds\right]=\frac{1+2f}{D},\qquad kT_c=\frac{u_0^2}{3}\,\frac{D}{1+2f} .
\end{equation}

\textbf{Student:} You could hide anything in $D$. How does it relate to the coupling $J(Q)$?

\textbf{Lecturer:} A cell does not couple to itself, so $J(q)$ averages to zero over the zone. The average of $J(Q)-J(q)$ is then $J(Q)$ itself:
\begin{equation}
J(Q)=D\left[(1-f)+f\int_0^1 3s^4\,ds\right]=D\left(1-\frac{2f}{5}\right).
\end{equation}
Eliminating $D$ gives
\begin{equation}
kT_c=\frac{J(Q)u_0^2}{3}\,\frac{1}{(1-2f/5)(1+2f)} .
\end{equation}
The denominator grows with $f$ between 0 and 1, since its derivative is $8(1-f)/5$. At fixed $J(Q)$ and $u_0$, a broader soft region lowers $T_c$.

\textbf{Student:} And what makes the coherence length short?

\textbf{Lecturer:} Let $\kappa$ be the geometric mean of the ellipsoid's semi-axes and $v$ the cell volume. Near $Q$ the stiffness is $r+Ds^2$, so the geometric mean of the correlation lengths is $\xi_0\sqrt{D/r}$ with $\xi_0=1/\kappa$. The ellipsoid fills the fraction $f=\kappa^3v/(6\pi^2)$ of the zone, hence
\begin{equation}
\xi_0=\left(\frac{v}{6\pi^2f}\right)^{1/3}.
\end{equation}
Broad in $q$ means short in space.

\subsection*{Problem 4. Deep wells and their entropy}
\emph{For $a_{\rm loc}\gg J(Q)$ find $T_c$ in molecular-field theory, and the entropy released between zero temperature and $T_c$.}

\textbf{Solution.}

\textbf{Student:} Why not put deep wells into the formula of Problem 2?

\textbf{Lecturer:} Because a cell then sits near $+w$ or $-w$, with $w^2=a_{\rm loc}/b$. This two-valued distribution has $\langle u^4\rangle=\langle u^2\rangle^2$, where the Gaussian has three times as much. Start from the single cell. In a small field $h$ its classical response is $\langle u\rangle=h\langle u^2\rangle_{\rm loc}/kT$, the average being taken with the weight $e^{-V/kT}$. For the alternating pattern the neighbours supply a field of size $h=J(Q)\langle u\rangle$, and a nonzero $\langle u\rangle$ first sustains itself at
\begin{equation}
kT_c=J(Q)\,\langle u^2\rangle_{\rm loc}\;\longrightarrow\;J(Q)\,u_0^2 .
\end{equation}

\textbf{Student:} Two limits are hidden in that arrow.

\textbf{Lecturer:} One condition serves both. The barrier is $a_{\rm loc}^2/4b$, and divided by $J(Q)w^2$ it is $a_{\rm loc}/4J(Q)$, which is large by premise. The weight then concentrates at $u=\pm w$. Also $u_0^2/w^2=1+J(Q)/a_{\rm loc}$ tends to 1.

\textbf{Student:} So how far apart are the two formulas?

\textbf{Lecturer:} The harmonic mean $1/G$ of $J(Q)-J(q)$ cannot exceed the arithmetic mean $J(Q)$. The Gaussian formula therefore gives at most one third of the Ising value, and it reaches that third as $f\to0$ in Problem 3.

\textbf{Student:} Where does entropy enter?

\textbf{Lecturer:} Write $\langle u\rangle=\pm mu_0$. The two-state cell obeys $m=\tanh[J(Q)u_0^2m/kT]$, and the energy per cell is $-J(Q)u_0^2m^2/2$. Then $dS=dE/T=-k\,\mathrm{artanh}(m)\,dm$. From $m=1$ at zero temperature to $m=0$ at $T_c$ this releases
\begin{equation}
\Delta S=k\int_0^1\mathrm{artanh}(m)\,dm=k\int_0^\infty\frac{x\,dx}{\cosh^2x}=k\ln2
\end{equation}
per cell, with $m=\tanh x$. The lattice entropy is thus of order $k$ per mode.

\subsection*{Problem 5. The gap ratio of a purely electronic transition}
\emph{Now switch off lattice entropy. For perfectly nested bands in weak coupling, find $2\Delta/kT_c$, where $\Delta$ is half the zero-temperature gap. Compare it with the lattice-driven case.}

\textbf{Solution.}

\textbf{Lecturer:} Measure energies from the chemical potential and let $\epsilon_{k+Q}=-\epsilon_k$. The wave mixes the two states with matrix element $gu$, so the levels become $\pm E$ with
\begin{equation}
E=\sqrt{\epsilon^2+g^2u^2},
\end{equation}
and the gap is $2g|u|$. Let there be $\nu$ such pairs per cell and per unit of energy, spin included, for $0<\epsilon<W$. With a lattice stiffness $A$ that excludes the electrons, the free energy per cell is
\begin{equation}
F_e=\frac A2u^2-2kT\nu\int_0^W\ln\left(2\cosh\frac{E}{2kT}\right)d\epsilon .
\end{equation}
Its minimum at $u\neq0$ obeys
\begin{equation}
\frac{A}{\nu g^2}=\int_0^W\frac{\tanh(E/2kT)}{E}\,d\epsilon .
\end{equation}

\textbf{Student:} The answer must depend on $A$ and $W$.

\textbf{Lecturer:} The gap and $T_c$ do. Their ratio does not in weak coupling, where $W\gg kT_c$ and $W\gg\Delta$. At zero temperature the integral tends to $\ln(2W/\Delta)$. At $T_c$, where $E=\epsilon$, it tends to $\ln(2e^{\gamma}W/\pi kT_c)$, with $\gamma$ Euler's constant. Equating the two gives
\begin{equation}
\frac{2\Delta}{kT_c}=2\pi e^{-\gamma}=3.53 .
\end{equation}

\textbf{Student:} And with lattice entropy switched on?

\textbf{Lecturer:} Return to the total coefficients $a$, $b$ and $J$. With $\Delta=gu_0$, Problems 3 and 4 give
\begin{equation}
\frac{2gu_0}{kT_c}=\frac{6g(1+2f)}{Du_0}\quad\hbox{(Gaussian)},\qquad
\frac{2gu_0}{kT_c}=\frac{2g}{J(Q)u_0}\quad\hbox{(deep wells)} .
\end{equation}

\textbf{Student:} But $g$ also helps to make $J$. Can you vary it freely?

\textbf{Lecturer:} I compare models with the same total $a$, $b$ and $J$, whatever share the electrons have in them. Among these the ratio grows in proportion to $g$ and has no ceiling at the electronic value. That is the McMillan regime: the wave melts through vibrations while $kT_c$ is far below the gap.

\subsection*{Problem 6. A model for 2H-NbSe$_2$ at 33 K}
\emph{Set the softening temperature to the given 33 K and let the soft region be broad. Find the stiffness scale, the gap ratio and the entropies, and test the classical premise.}

\textbf{Solution.}

\textbf{Student:} Which of the inputs are measured?

\textbf{Lecturer:} None besides the stated temperature. The single $Q$ and the shape of $J(q)$ belong to the model, and I assume these parameters:
\begin{itemize}
\item soft fraction $f=0.5$ and static displacement $u_0=0.2$ \AA;
\item instability $a=0.2$ eV/\AA$^2$ and mode mass $M=100$ amu;
\item coupling $g=0.1$ eV/\AA{} and density $\nu=2$ per eV and cell.
\end{itemize}
The results are the model's, not the crystal's.

\textbf{Student:} Then start with the lattice.

\textbf{Lecturer:} The thermal energy is $kT_c=2.84$ meV. Problem 3 gives
\begin{equation}
D=\frac{3kT_c(1+2f)}{u_0^2},
\end{equation}
which is 0.427 eV/\AA$^2$, and $J(Q)=0.341$ eV/\AA$^2$. Since $a<J(Q)$, $a_{\rm loc}$ is negative: a lone cell has a single minimum, and the deep-well formula does not apply. The bare coherence length is 0.323 $v^{1/3}$, shorter than the edge of a cube of the cell's volume. At the same $J(Q)$ and $u_0$, a vanishingly narrow soft region would raise $T_c$ by the factor 1.60.

\textbf{Student:} And the gap?

\textbf{Lecturer:} It is $2gu_0=40.0$ meV, so
\begin{equation}
\frac{2gu_0}{kT_c}=14.1 .
\end{equation}
This is more than three times the electronic value. A purely electronic transition with the same gap would sit at 132 K.

\textbf{Student:} You froze the electronic coefficients. How do you know that the electrons' entropy is not doing the work?

\textbf{Lecturer:} Count both entropies. A classical oscillator of stiffness $K$ has an entropy that varies as $-(k/2)\ln K$. At $T_c$ the soft phase has $K=J(Q)-J(q)$, and the static wave has $K_{\rm ord}=2a+J(Q)-J(q)$ from Problem 1. At equal temperature the soft spectrum exceeds the other by
\begin{equation}
\frac{\Delta S}{k}=\frac{1-f}{2}\ln\frac{2a+D}{D}+\frac f2\int_0^1 3s^2\ln\frac{2a+Ds^2}{Ds^2}\,ds=0.436
\end{equation}
per mode. For the electrons, the free energy of Problem 5 with $u=0$ and $W\gg kT$ gives
\begin{equation}
\frac{S_e}{k}=4\nu kT_c\int_0^\infty\left[\ln(2\cosh x)-x\tanh x\right]dx=\frac{\pi^2}{3}\nu kT_c=0.0187 .
\end{equation}
The bracket falls with $x$, so raising $\epsilon$ to $E$ lowers the entropy, and a gap can remove at most $S_e$. The lattice term is more than ten times larger.

\textbf{Student:} One more objection: 33 K is cold for classical vibrations.

\textbf{Lecturer:} Then compute the quantum mean square. The stiffest modes have $\hbar\omega_D=\hbar\sqrt{D/M}=4.22$ meV, which is above $kT_c$. A quantum oscillator multiplies the classical $kT/K$ by $x\coth x$ with $x=\hbar\omega/2kT$. With $y=\hbar\omega_D/2kT_c$, the zone average grows by
\begin{equation}
\frac{1}{1+2f}\left[(1-f)\,y\coth y+3f\int_0^1 ys\coth(ys)\,ds\right]=1.09 .
\end{equation}

\textbf{Student:} So the softening no longer falls at 33 K?

\textbf{Lecturer:} Not with the old $u_0$. The Gaussian condition $3\langle u^2\rangle=u_0^2$ also holds for quantum modes. With $D$ and $M$ unchanged, the softening stays at 33 K if $u_0$ is raised from 0.2 \AA{} to 0.209 \AA. At fixed $g$ the ratio $2gu_0/kT_c$, formed with the static $u_0$, then rises to 14.7, still far above the electronic value.